# Scharfetter–Gummel dopant flux with positive backward-Euler steps

## The decision

A diffusion step for charged dopants near a steep junction may meet a potential that changes by several $kT/q$ between neighbouring nodes. One must then refine the mesh or choose an edge flux that tolerates the jump. With the central-difference flux, a difference above $2kT/q$ for a singly charged dopant can produce negative concentrations. The Scharfetter–Gummel flux with backward Euler keeps them nonnegative for every finite potential difference and every positive time step, so mesh and step can be chosen for accuracy alone.

## Model and conventions

Let $C$ be the concentration of a mobile dopant with charge number $z$: $+1$ for an ionized donor, $-1$ for an ionized acceptor. In one dimension, with flux positive to the right, diffusion and drift give

$$J=-D\left(\frac{dC}{dx}+C\frac{du}{dx}\right),\qquad u=\frac{z\psi}{kT/q}.$$

Here $\psi$ is the electrostatic potential, and the Einstein relation has eliminated the mobility. The drift velocity is $v=-D\,du/dx$: dopants move towards lower $u$.

Nodes are numbered $1,\dots,N$. Edge $i$ joins nodes $i$ and $i+1$ and has length $h_i$ and diffusivity $D_i$. Node $i$ owns a control volume $V_i>0$ per unit area. The potential and the $D_i$ are prescribed during a step; they may change between steps.

## Flux on one edge

Take one edge with end values $C_L,C_R$ and $u_L,u_R$, and write $\delta=u_R-u_L$. Assume that $D$, $du/dx$ and $J$ are constant along it. Constant $J$ means steady transport without sources inside the edge.

Since $(Ce^u)'=e^u(C'+Cu')$, multiplying the flux law by $e^u$ gives

$$Je^u=-D\,(Ce^u)'.$$

Integration over the edge yields

$$J\int e^u\,dx=D\left(C_Le^{u_L}-C_Re^{u_R}\right).$$

The potential is linear, $u=u_L+\delta s$ with $dx=h\,ds$ and $0\le s\le1$, so

$$\int e^u\,dx=he^{u_L}\int_0^1e^{\delta s}\,ds=he^{u_L}\frac{e^\delta-1}{\delta}.$$

Dividing by $e^{u_L}$ and solving for $J$,

$$J=\frac Dh\left[\frac{\delta}{e^\delta-1}C_L-\frac{\delta e^\delta}{e^\delta-1}C_R\right].$$

Define the Bernoulli function $B(x)=x/(e^x-1)$, with $B(0)=1$. Multiplying numerator and denominator of the second coefficient by $e^{-\delta}$ turns it into $\delta/(1-e^{-\delta})=B(-\delta)$. Hence

$$\boxed{J=\frac Dh\left[B(\delta)C_L-B(-\delta)C_R\right].}$$

Nothing was truncated, so this is the exact steady flux under the stated assumptions. As a test, the transport equation was integrated across an edge with $C_L=1$, $C_R=0.3$ and five values of $\delta$ from $-8$ to $8$, using the boxed flux. It arrived at $C_R$ with an error of at most $2.8\times10^{-10}$.

If $D$ varies inside the edge, the same integration gives $J\int(e^u/D)\,dx=C_Le^{u_L}-C_Re^{u_R}$. A single midpoint $D$ is then an approximation.

## Signs, limits and safe evaluation

For $x\ne0$ the numerator and denominator of $B$ have the same sign, so $B(x)>0$. Also

$$B(-x)=\frac{xe^x}{e^x-1}=e^xB(x)=B(x)+x,$$

where the last form follows from $e^x=(e^x-1)+1$. Three limits show what the flux does.

- **Weak field.** From $e^\delta-1=\delta(1+\delta/2+\cdots)$, $B(\pm\delta)\approx1\mp\delta/2$. To this order $J$ is the central-difference flux.
- **Strong field.** For large positive $\delta$, $B(\delta)\to0$ and $B(-\delta)\to\delta$. Then $J\approx-D\delta C_R/h=vC_R$: the upstream node alone supplies the dopant.
- **Equilibrium.** $J=0$ requires $C_R/C_L=B(\delta)/B(-\delta)=e^{-\delta}$, the Boltzmann ratio.

The direct formula loses digits near $x=0$ and can overflow at large $x$. With $m=|\delta|>0$, compute instead

$$b=\frac{m}{1-e^{-m}},\qquad b'=be^{-m},$$

taking the denominator from the library function `expm1`. The larger weight is $b=B(-m)$ and the smaller is $b'=B(m)$. For very large $m$ the smaller weight underflows to zero, which does not spoil its sign.

## Steady flux on a whole mesh

Suppose $D$ and the field are uniform across the domain and both end concentrations are fixed. The continuous steady solution has the same $J$ on every edge, and its nodal values satisfy the boxed formula there. They therefore solve the discrete steady equations, whatever the spacing.

No other discrete solution exists. Starting at the left end, each edge gives

$$C_{i+1}=\frac{B(\delta_i)C_i-Jh_i/D}{B(-\delta_i)}.$$

This increases with $C_i$ and decreases strictly with $J$. The right-end value is thus a strictly decreasing linear function of $J$, and only one $J$ matches the boundary value.

On an irregular mesh of 12 nodes, with end concentrations 1 and 0.2 and total changes in $u$ of $\pm6$, nodal values and fluxes agreed with the quadrature solution within $2.2\times10^{-14}$ in scaled units.

## Backward Euler

Let the outer ends be closed. With new concentrations $C_i$ and old ones $C_i^{\rm old}$,

$$V_i\frac{C_i-C_i^{\rm old}}{\Delta t}+J_i-J_{i-1}=0,\qquad J_0=J_N=0.$$

Define the nonnegative edge weights

$$a_i=\frac{\Delta t\,D_i}{h_i}B(\delta_i),\qquad c_i=\frac{\Delta t\,D_i}{h_i}B(-\delta_i),$$

so that $\Delta t\,J_i=a_iC_i-c_iC_{i+1}$. With $a_0=c_0=a_N=c_N=0$, the system is

$$(V_i+a_i+c_{i-1})C_i-a_{i-1}C_{i-1}-c_iC_{i+1}=V_iC_i^{\rm old}.$$

Summing the balances over $i$ cancels every internal flux, so the dose $\sum_iV_iC_i$ is conserved.

### Positivity by elimination

Suppose elimination has brought row $i$ to

$$p_iC_i-c_iC_{i+1}=r_i,\qquad p_i=s_i+a_i.$$

For the first row, $s_1=V_1$ and $r_1=V_1C_1^{\rm old}$. Insert $C_i=(r_i+c_iC_{i+1})/p_i$ into row $i+1$. Its diagonal becomes

$$V_{i+1}+a_{i+1}+c_i-\frac{a_ic_i}{p_i}.$$

The last two terms combine without a remaining subtraction:

$$c_i-\frac{a_ic_i}{p_i}=c_i\frac{p_i-a_i}{p_i}=\frac{c_is_i}{p_i}.$$

The next row therefore has the same form, with

$$s_{i+1}=V_{i+1}+\frac{c_is_i}{p_i},\qquad r_{i+1}=V_{i+1}C_{i+1}^{\rm old}+\frac{a_ir_i}{p_i}.$$

By induction $s_i\ge V_i>0$, hence $p_i>0$, and $r_i\ge0$ when the old concentrations are nonnegative. Back-substitution starts from $C_N=r_N/s_N$ and continues with

$$C_i=\frac{r_i+c_iC_{i+1}}{p_i}\ge0.$$

This proves existence, uniqueness and nonnegativity for any $\Delta t>0$. The sweeps use only sums, products and quotients of nonnegative numbers, so rounding cannot create a negative value. Overflow remains possible if the weights exceed the floating-point range.

The scheme was tried on 400 random cases with 30 nodes. In half of them neighbouring values of $u$ differed by up to $10^4$, and the scaled time step ranged from $10^{-6}$ to $10^9$. The lowest concentration was zero and the largest relative dose error $6.7\times10^{-16}$. In exact arithmetic a positive dose with positive weights reaches every node in one step, so a computed zero is underflow.

### Stability and long steps

The step is linear. Split the difference between two starting profiles into its positive and negative parts. Each part stays nonnegative and keeps its dose, so the triangle inequality gives

$$\sum_iV_i|\Delta C_i|\le\sum_iV_i|\Delta C_i^{\rm old}|.$$

Perturbations therefore do not grow in this norm. A local maximum may still rise, because a field can pile dopant up.

As $\Delta t\to\infty$ at fixed dose, the storage term vanishes. With closed ends every edge flux must then vanish too, and $C_i\propto e^{-u_i}$. This holds even when $D_i>0$ differs from edge to edge.

## Pseudocode and cost

```
weights(delta):
    m = abs(delta)
    if m == 0: return 1, 1
    big = m / (-expm1(-m))
    small = big * exp(-m)
    if delta > 0: return small, big
    return big, small

step(V, h, D, u, Cold, dt):
    for i = 1 ... N-1:
        left, right = weights(u[i+1] - u[i])
        a[i] = dt * D[i] / h[i] * left
        c[i] = dt * D[i] / h[i] * right
    s = V[1];  q = 0
    for i = 1 ... N-1:
        p[i] = s + a[i]
        r[i] = V[i] * Cold[i] + q
        q = (a[i] / p[i]) * r[i]
        s = V[i+1] + c[i] * (s / p[i])
    C[N] = (V[N] * Cold[N] + q) / s
    for i = N-1 ... 1:
        C[i] = (r[i] + c[i] * C[i+1]) / p[i]
    return C
```

Work and storage are proportional to $N$. Each edge needs one `expm1` and one `exp`. If $u$, $D$ and $\Delta t$ stay fixed, the weights and pivots can be reused.

Two extensions keep the proof. A first-order loss $\kappa_iC_i$ with $\kappa_i\ge0$, treated implicitly, adds $\Delta t\,\kappa_iV_i$ to the diagonal and hence to $s_i$. A reservoir of fixed nonnegative concentration adds one nonnegative edge weight to the end diagonal and a nonnegative term to the right-hand side. The dose then changes by the loss or the boundary flux.

## Why central differences can fail

The central flux replaces $B(\pm\delta)$ by $1\mp\delta/2$. For $|\delta|\le2$ both weights are nonnegative and the proof above still applies. For $|\delta|>2$ one of them is negative.

Two cells show the consequence. Let $V_1=V_2=1$, $D\Delta t/h=1$ and $\delta=4$, with all dopant initially in cell 1 at $C=1$. Conservation gives $C_1=1-C_2$, and the second row gives $(1+c)C_2=aC_1$. Thus

$$C_2=\frac{a}{1+a+c}.$$

Scharfetter–Gummel has $a=B(4)=0.07463$ and $c=B(-4)=4.07463$, so $C_2=0.01449$. Central differencing has $a=-1$ and $c=3$, so $C_2=-1/3$. A shorter step does not help: $a+c$ is positive for the central weights, and $C_2$ keeps the sign of $a$ for every $\Delta t>0$.

Forward Euler has a different limit. It multiplies the old concentration in cell $i$ by $1-(a_i+c_{i-1})/V_i$. If the neighbours are empty, positivity requires $a_i+c_{i-1}\le V_i$, which bounds the time step even with Scharfetter–Gummel weights.

## The price: extra spreading

Positivity is not transient accuracy. The identities $B(\delta)-B(-\delta)=-\delta$ and $B(\delta)+B(-\delta)=\delta\coth(\delta/2)$ give

$$J=\frac Dh\left[\frac\delta2\coth\frac\delta2\,(C_L-C_R)-\frac\delta2(C_L+C_R)\right].$$

This is the central flux with the diffusive part multiplied by $(\delta/2)\coth(\delta/2)$, which is $1+\delta^2/12+\cdots$ for small $\delta$.

Backward Euler adds its own spreading. On an unbounded uniform mesh, let the rates of hopping right and left be $\alpha=DB(\delta)/h^2$ and $\beta=DB(-\delta)/h^2$. Then $h(\alpha-\beta)=-D\delta/h=v$. Start with unit dose at $x=0$. Multiplying the step equation by $x$ and by $x^2$ and summing over nodes gives

$$\langle x\rangle=v\Delta t,\qquad \langle x^2\rangle=\Delta t\left[2v\langle x\rangle+h^2(\alpha+\beta)\right].$$

The variance is therefore $v^2\Delta t^2+h^2(\alpha+\beta)\Delta t$. Dividing by $2\Delta t$ gives the apparent diffusivity

$$D_{\rm app}=D\frac\delta2\coth\frac\delta2+\frac{v^2\Delta t}{2}.$$

Variances of successive steps add, so the result also holds for several equal steps. For $D=h=\Delta t=1$ and $\delta=3$, the prediction is $1.6572+4.5=6.1572$. Five computed steps gave $6.1572$, about six times the physical value. Accuracy therefore requires small $|\delta|$ and small $v^2\Delta t/(2D)$ wherever a moving profile matters.

## Boron beside an arsenic layer

Consider boron in silicon at 1000 °C for 10 s, next to a frozen arsenic layer with

$$N(x)=\frac{10^{20}\ {\rm cm^{-3}}}{2}\left[1-\tanh\frac{x-50\ {\rm nm}}{5\ {\rm nm}}\right].$$

The domain is 100 nm long. Boron starts at $10^{18}\ {\rm cm^{-3}}$ everywhere, and its charge is first neglected. Let $\varphi=\psi/(kT/q)$, $n=n_ie^\varphi$ and $p=n_ie^{-\varphi}$. Neutrality, $n-p=N$, gives $\varphi=\operatorname{asinh}(N/2n_i)$, with $n_i=10^{19}\ {\rm cm^{-3}}$. For boron $z=-1$, so $u=-\varphi$. Its diffusivity is modelled as

$$D=1.5\,(0.05+0.95e^{-\varphi})\ {\rm nm^2/s},$$

evaluated at the mean potential of each edge.

**One coarse edge.** Between 40 and 60 nm, $\varphi$ falls from 2.2946 to 0.0898. Thus $\delta=2.2048$, and the mean $\varphi=1.1922$ gives $D=0.5076\ {\rm nm^2/s}$. For a hand calculation choose $C_L=3\times10^{18}$ and $C_R=10^{18}\ {\rm cm^{-3}}$:

$$J=\frac{0.5076}{20}\,(0.27326\times3-2.47809)\times10^{18}\times10^{-7},$$

or $-4.21\times10^9\ {\rm cm^{-2}s^{-1}}$, where $10^{-7}$ converts nm to cm. The field drives boron left, against its concentration gradient. The central flux is $-6.12\times10^9\ {\rm cm^{-2}s^{-1}}$, 45% larger in magnitude than the exact value for this constant-field edge. The real edge does not have a constant field. Integrating $e^u/D$ with the actual $\varphi(x)$ and $D(x)$ gives a steady flux of $-5.48\times10^9\ {\rm cm^{-2}s^{-1}}$ between the same end values. Scharfetter–Gummel is then 23% too small in magnitude and the central flux 12% too large: on an unresolved junction the former secures positivity, not accuracy.

Now put boron only at nodes up to 40 nm, at $10^{18}\ {\rm cm^{-3}}$, and take one 10 s step on the 20 nm mesh. At 60 nm Scharfetter–Gummel gives $3.2\times10^{15}\ {\rm cm^{-3}}$, while central differencing gives $-1.2\times10^{15}\ {\rm cm^{-3}}$.

**Full anneal.** With 0.5 nm spacing and 0.05 s steps, the initially uniform boron develops a peak of $1.19\times10^{18}\ {\rm cm^{-3}}$ at 50 nm and a dip of $8.6\times10^{17}\ {\rm cm^{-3}}$ at 58 nm. The initial flux is $DC\,d\varphi/dx$, directed left and concentrated in the junction; boron collects where this flux weakens and is depleted where it builds up. The dose that crosses 55 nm is

$$1.21\times10^{11}\ {\rm cm^{-2}}=1.21\times10^{-3}\ {\rm nm^{-2}}.$$

Halving the spacing raises this dose by 0.13%, and halving the time step raises it by 0.03%. Fully converged in mesh and step, the dose is $1.216\times10^{11}\ {\rm cm^{-2}}$, 0.2% higher, so the third digit above is not yet settled. A central-difference calculation on the same mesh, advanced by a matrix exponential, differs by about 0.1%. Here the largest $\delta$ is only 0.117, so central weights are positive too. The corresponding slope of $\varphi$, 0.234 per nm, guarantees $|\delta|<2$ for spacings up to about 8.5 nm. Because $\varphi$ flattens on both sides of the junction, $|\delta|$ actually reaches 2 only for spacings of about 13 nm or more. The profile remains far from equilibrium, where boron at the left end would be 10.1 times that at the right.

## Relation to a real anneal

The temperature, doping and diffusivities are rough typical values for a heavily doped silicon junction. Each rerun below changes the named effect, keeps the other settings, and quotes the change relative to the dose above. Including boron's charge gives $+4.4\%$; adding arsenic motion to that makes the total $+3.0\%$. Replacing neutrality by Poisson's equation gives $-8.7\%$; the intrinsic Debye length, 1.9 nm, is not negligible beside the 5 nm junction width. First-order electron degeneracy gives $+1.7\%$. A rough 50 meV conduction-band lowering at full doping gives $-7.2\%$, with the valence-band share left out. The intrinsic density matters as well: $7\times10^{18}$ instead of $10^{19}\ {\rm cm^{-3}}$ gives about $+8\%$. The largest change among these reruns comes from giving up equilibrium point defects: a tenfold boron diffusivity, chosen to represent excess interstitials throughout the anneal, raises the dose by about 450%. Clustering, dopant pairing and surface loss are not sized. The result is thus a test of transport in a prescribed potential; predicting an implanted profile also needs a defect model.

## Failure modes

- **Self-consistent potential.** Updating $u$ between linear steps preserves the proof. Newton iterates of the fully coupled equations have a different matrix and are not covered.
- **Sources.** An explicitly treated sink can make the right-hand side negative. First-order loss belongs on the diagonal.
- **Unresolved junctions.** A positive profile may still be smeared, and a linear potential or midpoint $D$ may misrepresent the edge. Mesh and time-step convergence of the required dose must be checked separately.

The remaining computed values are in the numerical output below.

## Computed values

```
largest edge-integration error: 2.8e-10
largest irregular-mesh steady error: 2.2e-14
random steps: lowest concentration 0.0e+00
random steps: largest relative dose error 6.7e-16
two cells, delta 4: B(delta) 0.07463, B(-delta) 4.07463
two cells SG: 0.98551, 0.01449
two cells central: 1.33333, -0.33333
pulse, delta 3, D=h=dt=1: velocity -3.0000
pulse: mesh diffusion factor 1.6572
pulse: measured apparent diffusivity 6.1572
temperature: 1273.15 K; kT/q: 0.10971 V
intrinsic density: 1.0e+19 cm^-3
arsenic top: 1.0e+20 cm^-3
initial boron: 1.0e+18 cm^-3
length 100, centre 50, tanh width 5 nm
anneal: 10 s; mesh 0.5 nm; time step 0.05 s
intrinsic boron D: 1.50 nm^2/s = 1.5e-14 cm^2/s
boron D share independent of holes: 0.05
arsenic D: 0.15 + 0.10 n/ni nm^2/s
total potential drop: 2.3124 kT/q = 0.2537 V
largest field: 0.2568 MV/cm
largest delta on 0.5 nm mesh: 0.1170
coarse edge 40-60 nm: psi 2.2946, 0.0898 kT/q
coarse edge: delta 2.2048, D 0.5076 nm^2/s
coarse edge: B(delta) 0.27326, B(-delta) 2.47809
coarse edge C: 3.0e+18, 1.0e+18 cm^-3
coarse edge flux SG: -4.2084e+09 cm^-2 s^-1
coarse edge flux central: -6.1152e+09 cm^-2 s^-1
coarse 10 s step, C at 60 nm, SG: 3.246e+15 cm^-3
coarse 10 s step, C at 60 nm, central: -1.228e+15 cm^-3
boron peak: 1.1935e+18 cm^-3 at 50.0 nm
boron dip: 8.5951e+17 cm^-3 at 58.0 nm
dose crossing 55 nm: 1.2132e+11 cm^-2 = 1.2132e-03 nm^-2
dose by matrix exponential: 1.2147e+11 cm^-2
dose shift, mesh 0.5 to 0.25 nm: 0.1284 %
dose shift, step 0.05 to 0.025 s: 0.0271 %
error ratios on halving: mesh 4.000, time 1.997
equilibrium boron ratio, left/right end: 10.0990
intrinsic Debye length: 1.883 nm
conduction-band density: 2.462e+20 cm^-3
dose change, boron charge: +4.4 %
dose change, boron charge + moving arsenic: +3.0 %
dose change, Poisson equation: -8.7 %
dose change, electron degeneracy: +1.7 %
dose change, 50 meV band lowering: -7.2 %
dose change, tenfold boron diffusivity: +454.0 %
```
